# Surface depletion and surface field at a positive bevel: a program that tests the result

```python
"""
Result under test: at a positive bevel (angle theta < 90 deg inside the lightly
doped n side of a p+n junction) the depletion edge at the surface lies at a
height h >= W, and the surface field never exceeds E_m*sin(theta).
W = planar depletion width, E_m = 2V/W = planar peak field, V = total voltage.
Scaled variables: lengths in W, u = (V - potential)/V, so that laplacian(u) = 2
in the depleted region, u = 0 in neutral n material, u = 1 on the p+ side.
Field in units of E_m = |grad u|/2.
The depletion edge is found by solving the free-boundary problem numerically.
Grid: s runs along the bevel, d is depth below it; the junction passes exactly
through grid nodes. m counts nodes from the junction along a row, y = m*dy.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def solve_bevel(angle_deg, n=40, kappa=0.0, charge=0.0, ymax=1.6, depth=3.5):
    """kappa: outside/inside permittivity; charge: 2*sheet density/(N*W)."""
    th = np.radians(angle_deg)
    c = 1 if np.cos(th) > 0 else -1
    dy = 1.0 / n
    ds, dn = dy / np.sin(th), dy / abs(np.cos(th))
    M, J = int(round(ymax * n)), int(np.ceil(depth / dn))
    n_semi = J * (M - 1)
    centre, R, K = n // 2, int(round(5 / ds)), int(round(5 / dn))
    width = 2 * R - 1

    def locate(i, j):
        """Return (unknown number, 0) or (-1, fixed value); j < 0 is outside."""
        if j >= 0:
            m = i - c * j
            if m <= 0:
                return -1, 1.0
            if m >= M:
                return -1, 0.0
            if j >= J:
                return -1, max(1 - m * dy, 0.0) ** 2
            return j * (M - 1) + m - 1, 0.0
        if abs(i - centre) >= R or -j >= K:
            return -1, np.arctan2(-j * dn, (i - centre) * ds) / np.pi
        return n_semi + (-j - 1) * width + i - centre + R - 1, 0.0

    nodes = [(m + c * j, j) for j in range(J) for m in range(1, M)]
    if kappa > 0:
        nodes += [(i, -k) for k in range(1, K)
                  for i in range(centre - R + 1, centre + R)]
    size = len(nodes)
    b = np.zeros(size)
    rows, cols, vals = [], [], []
    for p, (i, j) in enumerate(nodes):
        if j > 0:
            side, up, down, source = 1.0, 1.0, 1.0, 2 * ds * dn
        elif j == 0:
            side, up, down = 0.5 * (1 + kappa), kappa, 1.0
            source = ds * dn + charge * ds
        else:
            side, up, down, source = kappa, kappa, kappa, 0.0
        b[p] -= source
        total = 0.0
        for ii, jj, g in ((i + 1, j, side * dn / ds), (i - 1, j, side * dn / ds),
                          (i, j + 1, down * ds / dn), (i, j - 1, up * ds / dn)):
            if g == 0:
                continue
            total += g
            q, fixed = locate(ii, jj)
            if q < 0:
                b[p] += g * fixed
            else:
                rows.append(p)
                cols.append(q)
                vals.append(-g)
        rows.append(p)
        cols.append(p)
        vals.append(total)
    A = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()

    # neutral nodes: u = 0 with donor charge compensated by electrons
    may_be_neutral = np.arange(size) < n_semi
    neutral = np.zeros(size, bool)
    neutral[:n_semi] = np.tile(np.arange(1, M) >= n, J)
    converged = False
    for _ in range(100):
        free = np.flatnonzero(~neutral)
        u = np.zeros(size)
        u[free] = spsolve(A[free][:, free].tocsc(), b[free])
        compensation = A @ u - b
        new = may_be_neutral & np.where(neutral, compensation > -1e-12,
                                        u < -1e-12)
        if np.array_equal(new, neutral):
            converged = True
            break
        neutral = new
    assert converged
    U = np.zeros((J, M + 1))
    U[:, 0] = 1.0
    U[:, 1:M] = np.maximum(u[:n_semi].reshape(J, M - 1), 0)
    return dict(U=U, dy=dy, ds=ds, dn=dn, th=th, c=c, M=M, J=J)


def edge_index(row, dy):
    """Depletion edge in node units: sqrt(u) falls linearly to zero there."""
    q = np.sqrt(row)
    k = np.flatnonzero(q > 2 * dy)[-1]
    return k + q[k] / (q[k - 1] - q[k])


def surface_field(r):
    return (r["U"][0, :-1] - r["U"][0, 1:]) / (2 * r["ds"])


def height(r):
    return edge_index(r["U"][0], r["dy"]) * r["dy"]


def planar(r):
    y = np.arange(r["M"] + 1) * r["dy"]
    return np.maximum(1 - y, 0) ** 2


# ---- positive bevels: widening, field bound, charge balance ----
runs = {a: solve_bevel(a) for a in (10, 30, 45, 60)}
balance = {}
for a, r in runs.items():
    U, th, ds, dy = r["U"], r["th"], r["ds"], r["dy"]
    assert (U - planar(r)).min() > -1e-9          # depletion only grows
    assert 1.0 < height(r) < 1.5
    along = (U[:, :-1] - U[:, 1:]) / (2 * ds)     # field along bevel direction
    assert along.max() <= np.sin(th) + 1e-9
    assert surface_field(r).max() < np.sin(th)
    if a >= 30:
        # junction field is normal to the junction: recover it from d/ds
        Ey = (3 * U[:, 0] - 4 * U[:, 1] + U[:, 2]) / (4 * ds * np.sin(th))
        Ey[0] = 0.0                               # corner of an acute wedge
        assert Ey.max() < 1 + 1e-3
        weight = np.ones(r["J"])
        weight[0] = 0.5
        dx = ds / np.cos(th)
        missing_acceptor = np.sum(weight * (1 - Ey)) * dx
        edges = np.array([edge_index(row, dy) * ds for row in U])
        extra = np.sum(weight * (edges - 1 / np.sin(th))) * r["dn"]
        removed = 0.5 / np.tan(th)
        balance[a] = (removed, extra, missing_acceptor)
        # tolerance: quadrature and edge location on a grid of W/40
        assert abs(missing_acceptor - (removed - extra)) < 0.015

# ---- corner law for a shallow bevel: potential = y^2/cos(2 theta) ----
r10 = runs[10]
y10 = np.arange(r10["M"] + 1) * r10["dy"]
near = y10 <= 0.6
corner_error = np.abs(1 - r10["U"][0] - y10**2 / np.cos(2 * r10["th"]))[near].max()
assert corner_error < 0.01

# ---- grid convergence, vanishing corner field, edge normal to the bevel ----
fine = solve_bevel(45, n=80)
assert abs(height(fine) - height(runs[45])) < 0.0125     # half a coarse cell
assert abs(surface_field(fine).max() - surface_field(runs[45]).max()) < 0.01
assert surface_field(fine)[0] < 0.75 * surface_field(runs[45])[0]
shift = (edge_index(fine["U"][4], fine["dy"]) + 4
         - edge_index(fine["U"][0], fine["dy"]))
assert abs(shift) < 2.0       # an edge parallel to the junction would give 4

# ---- negative bevel: everything reverses ----
neg = solve_bevel(135)
assert (neg["U"] - planar(neg)).max() < 1e-6
assert height(neg) < 1.0 and surface_field(neg)[0] > 1.0

# ---- example: 1.2 kV-class 4H-SiC p+n diode, rough typical parameters ----
q, eps0, kB = const.e, const.epsilon_0, const.k
V, N_cm3, NA_cm3, eps_c, eps_a = 1200.0, 1e16, 1e19, 10.0, 9.7
eps_pass, sheet_cm2, T_hot = 3.0, 1e12, 450.0
E_crit, gap_eV, mass = 2.5, 3.2, 0.4
N = N_cm3 * 1e6
W = np.sqrt(2 * eps_c * eps0 * V / (q * N))
W_um, Em = W * 1e6, 2 * V / W * 1e-8             # um, MV/cm

# ---- neglected effects ----
kappa = eps_pass / eps_c
sheet_scaled = 2 * sheet_cm2 * 1e4 / (N * W)
cases = {"bare": solve_bevel(45, n=30, ymax=2.2),
         "passivated": solve_bevel(45, n=30, kappa=kappa, ymax=2.2),
         "charged": solve_bevel(45, n=30, charge=sheet_scaled, ymax=2.2)}


def length95(r):
    """Surface length over which 95 % of the voltage falls, in um."""
    row = r["U"][0]
    return np.interp(-0.05, -row, np.arange(row.size) * r["ds"]) * W_um


def peak_beyond(r, start_um):
    mid = (np.arange(r["M"]) + 0.5) * r["ds"] * W_um
    return surface_field(r)[mid > start_um].max() * Em


th45 = np.radians(45)
lam = brentq(lambda x: 1 / np.tan(x * th45) + kappa / np.tan(x * np.pi),
             0.51, 1 - 1e-9)
# independent exponent: lowest angular mode over inside (45) + outside (180)
step = np.pi / 800
e = np.r_[np.ones(200), kappa * np.ones(800)]
node_mass = step * (e[:-1] + e[1:]) / 2
off = -e[1:-1] / step / np.sqrt(node_mass[:-1] * node_mass[1:])
diag = (e[:-1] + e[1:]) / step / node_mass
mode = eigh_tridiagonal(diag, off, eigvals_only=True, select="i",
                        select_range=(0, 0))[0]
assert abs(np.sqrt(mode) - lam) < 1e-3

Wp = W * N_cm3 / NA_cm3
first_len = cases["passivated"]["ds"] * W
first_field = surface_field(cases["passivated"])[0] * Em
corner_field = lam * first_field * (Wp / first_len) ** (lam - 1)
theta_eff = np.degrees(np.arctan(np.tan(th45) * np.sqrt(eps_a / eps_c)))
debye = np.sqrt(eps_c * eps0 * kB * T_hot / (q**2 * N))
tunnel = (4 * np.sqrt(2 * mass * const.m_e) * (gap_eV * q) ** 1.5
          / (3 * q * const.hbar * Em * 1e8))

print(f"donor density N = {N_cm3:.1e} cm^-3, total voltage V = {V:.0f} V")
print(f"relative permittivity along c axis = {eps_c:.1f}, across = {eps_a:.1f}")
print(f"planar depletion width W = {W_um:.2f} um")
print(f"planar peak field E_m = {Em:.3f} MV/cm")
print("angle: h/W, L/W, peak surface field/E_m, bound sin, mean field/E_m")
for a, r in runs.items():
    h = height(r)
    L = h / np.sin(r["th"])
    print(f"  {a} deg: {h:.3f}, {L:.3f}, {surface_field(r).max():.3f}, "
          f"{np.sin(r['th']):.3f}, {1 / (2 * L):.3f}")
print("charge balance in units of q N W^2: removed, extra, missing acceptor")
for a, (removed, extra, missing) in balance.items():
    print(f"  {a} deg: {removed:.3f}, {extra:.3f}, {missing:.3f}")
print(f"10 deg corner law, largest error for y < 0.6 W = {corner_error:.5f} V/V")
h45 = height(fine)
print("45 deg bevel, fine grid (W/80):")
print(f"  h/W = {h45:.3f}, peak field/E_m = {surface_field(fine).max():.3f}")
print(f"  surface depletion height h = {h45 * W_um:.2f} um")
print(f"  surface depletion length L = {h45 * W_um / np.sin(th45):.2f} um")
print(f"  peak surface field = {surface_field(fine).max() * Em:.3f} MV/cm")
k_peak = np.argmax(surface_field(fine)) + 0.5
print(f"  distance of peak from junction = {k_peak * fine['ds'] * W_um:.2f} um")
print(f"  bound E_m sin(theta) = {Em * np.sin(th45):.3f} MV/cm")
print(f"  mean surface field V/L = {Em * np.sin(th45) / (2 * h45):.3f} MV/cm")
print(f"135 deg (negative) bevel: h/W = {height(neg):.3f}")
print(f"  mean field in first {neg['ds'] * W_um:.2f} um = "
      f"{surface_field(neg)[0]:.2f} E_m (one-cell value, too low)")
print("neglected effects, 45 deg, grid W/30:")
print(f"  passivation permittivity = {eps_pass:.1f}, sheet = {sheet_cm2:.1e} cm^-2")
print("  case: 95 % voltage length (um), peak field beyond 1 um (MV/cm)")
for name, r in cases.items():
    print(f"    {name}: {length95(r):.2f}, {peak_beyond(r, 1.0):.3f}")
print(f"  sheet charge / (N W) = {sheet_scaled / 2:.4f}")
print(f"  normal field of sheet charge = {sheet_scaled / 2 * Em:.3f} MV/cm")
print(f"  passivated corner exponent lambda = {lam:.4f}")
print(f"  passivated: mean field in first {first_len * 1e6:.2f} um = "
      f"{first_field:.3f} MV/cm")
print(f"  acceptor density = {NA_cm3:.1e} cm^-3, p+ depletion = {Wp * 1e9:.1f} nm")
print(f"  upper estimate of field along surface there = {corner_field:.2f} MV/cm")
print(f"  anisotropy: effective bevel angle = {theta_eff:.2f} deg")
print(f"  Debye length at {T_hot:.0f} K = {debye * 1e9:.1f} nm")
print(f"  rough critical field = {E_crit:.1f} MV/cm, E_m/E_crit = {Em / E_crit:.2f}")
print(f"  tunnelling inputs: gap = {gap_eV:.1f} eV, mass = {mass:.1f} m_e (rough)")
print(f"  tunnelling exponent at E_m (triangular barrier) = {tunnel:.0f}")
print("all tests passed")
```

Printed output:

```
donor density N = 1.0e+16 cm^-3, total voltage V = 1200 V
relative permittivity along c axis = 10.0, across = 9.7
planar depletion width W = 11.52 um
planar peak field E_m = 2.084 MV/cm
angle: h/W, L/W, peak surface field/E_m, bound sin, mean field/E_m
  10 deg: 1.077, 6.199, 0.134, 0.174, 0.081
  30 deg: 1.161, 2.322, 0.314, 0.500, 0.215
  45 deg: 1.182, 1.672, 0.426, 0.707, 0.299
  60 deg: 1.159, 1.339, 0.543, 0.866, 0.373
charge balance in units of q N W^2: removed, extra, missing acceptor
  30 deg: 0.866, 0.051, 0.812
  45 deg: 0.500, 0.058, 0.441
  60 deg: 0.289, 0.052, 0.240
10 deg corner law, largest error for y < 0.6 W = 0.00078 V/V
45 deg bevel, fine grid (W/80):
  h/W = 1.180, peak field/E_m = 0.426
  surface depletion height h = 13.59 um
  surface depletion length L = 19.23 um
  peak surface field = 0.889 MV/cm
  distance of peak from junction = 7.63 um
  bound E_m sin(theta) = 1.474 MV/cm
  mean surface field V/L = 0.624 MV/cm
135 deg (negative) bevel: h/W = 0.539
  mean field in first 0.41 um = 2.60 E_m (one-cell value, too low)
neglected effects, 45 deg, grid W/30:
  passivation permittivity = 3.0, sheet = 1.0e+12 cm^-2
  case: 95 % voltage length (um), peak field beyond 1 um (MV/cm)
    bare: 16.41, 0.888
    passivated: 17.95, 0.792
    charged: 14.71, 0.954
  sheet charge / (N W) = 0.0868
  normal field of sheet charge = 0.181 MV/cm
  passivated corner exponent lambda = 0.9180
  passivated: mean field in first 0.54 um = 0.335 MV/cm
  acceptor density = 1.0e+19 cm^-3, p+ depletion = 11.5 nm
  upper estimate of field along surface there = 0.42 MV/cm
  anisotropy: effective bevel angle = 44.56 deg
  Debye length at 450 K = 46.3 nm
  rough critical field = 2.5 MV/cm, E_m/E_crit = 0.83
  tunnelling inputs: gap = 3.2 eV, mass = 0.4 m_e (rough)
  tunnelling exponent at E_m (triangular barrier) = 119
all tests passed
```
